SURFACE PHOTOVOLTAGE UNDER THE PROBING BEAM

An n-type silicon crystal carries a thin oxide, and its bands bend upward towards the oxide. Light drives holes to the interface, where they cancel part of the negative charge that holds the bands up. The problems below find how far the bands then fall, how this moves a photoemission line, and what cooling does. At each "Predict", write down an answer before reading on.

Conventions and premises

• U ≥ 0 is the band bending: the conduction band edge at the interface minus that in the bulk, as an electron energy. U₀ is its value in the dark.
• ζ is the conduction band edge minus the Fermi level in the bulk. φ_B is the conduction band edge minus the Fermi level of the interface states, both taken at the interface. In the dark the two Fermi levels coincide, so U₀ = φ_B − ζ.
• V_SPV is the surface photovoltage, defined by eV_SPV = U₀ − U, with e > 0. It is positive when light lowers the bending.
• Current densities J are magnitudes of charge flow per area.
• The donors, of density N_D, are all ionised, and the electrons are non-degenerate with one isotropic effective mass m.
• The back contact is ohmic and grounded together with the spectrometer. Illumination is steady, the bulk drops no voltage, and the current carried off by photoelectrons is set to zero.

PROBLEM 1. Which way does the line move?

A core line is emitted by silicon atoms next to the interface. Its binding energy E_B is counted from the bulk Fermi level, which the grounded contact aligns with that of the spectrometer. Find the change of E_B and of the measured kinetic energy when light lowers the bending from U₀ to U.

Predict: does the line go to higher or lower binding energy?

Solution

Band bending lifts all one-electron levels at the interface by U, the core level included. The core level therefore lies closer to the bulk Fermi level than it would with flat bands:

E_B(U) = E_B(flat) − U.

Light changes U₀ to U, so

ΔE_B = U₀ − U = eV_SPV.

The binding energy rises. With a probe photon energy hν_x and a spectrometer work function φ_sp, the kinetic energy is E_k = hν_x − E_B − φ_sp, so it falls by the same eV_SPV. The line thus reports the change of bending, and the next task is to find what fixes that change.

PROBLEM 2. How many electrons climb the barrier?

Bulk electrons that reach the interface recombine there with the captured holes. Assume that the electrons stay in equilibrium with the bulk all the way up the barrier, and that each one arriving at the interface is captured. Find their current density J_in.

Predict: which factor carries the bending, and which carries the speed?

Solution

At the top of the barrier the electron density is the bulk density times a Boltzmann factor:

n_s = N_D exp(−U/kT).

The velocity component v towards the interface has the Maxwell distribution

f(v) = √(m/2πkT) exp(−mv²/2kT).

Electrons with v > 0 arrive, and each contributes in proportion to v:

∫₀^∞ v f(v) dv = √(kT/2πm).

Hence

J_in = J_F exp(−U/kT), with J_F = e N_D √(kT/2πm).

J_F is the current density that would arrive if the bands were flat.

PROBLEM 3. What flows in the dark?

Write the dark value of J_in in terms of φ_B, and find the current that flows back from the interface into the bulk.

Predict: will the doping N_D survive in the answer?

Solution

The bulk density follows from ζ through the effective density of states N_C:

N_D = N_C exp(−ζ/kT), N_C = (2/h³) ∫ exp(−p²/2mkT) d³p = 2(2πmkT/h²)^(3/2).

Insert this and U₀ = φ_B − ζ into J_in. The two factors containing ζ cancel:

J_in(dark) = e N_C √(kT/2πm) exp(−φ_B/kT).

The prefactor multiplies out to

e N_C √(kT/2πm) = A*T², with A* = 4πemk²/h³.

The dark current density is therefore

J₀ = A*T² exp(−φ_B/kT).

The doping has dropped out. In thermal equilibrium detailed balance makes the emission from the interface into the bulk equal to the arrival, so it is J₀ as well.

PROBLEM 4. Switch on the light

Light now brings holes to the interface with current density J_ph. Assume that φ_B keeps its dark value. Find V_SPV in the steady state.

Predict: if J_ph is far above J₀ and is doubled, does the photovoltage double?

Solution

The emission from the interface depends on φ_B, so it stays at J₀. The arrival grows because the barrier seen from the bulk has dropped by eV_SPV:

J_in = J₀ exp(eV_SPV/kT).

The oxide passes no current, so the charge at the interface is steady when the net electron inflow equals the hole inflow:

J₀ [exp(eV_SPV/kT) − 1] = J_ph.

Solving for the photovoltage gives

V_SPV = (kT/e) ln(1 + J_ph/J₀).

For J_ph ≪ J₀ this becomes V_SPV ≈ (kT/e) J_ph/J₀, which is proportional to the light. For J_ph ≫ J₀ it becomes V_SPV ≈ (kT/e) ln(J_ph/J₀). Doubling the light then adds (kT/e) ln 2, whatever the starting value.

PROBLEM 5. Where does an ideality factor go?

Drop the assumption that φ_B is fixed. Let W be the bulk Fermi level minus the Fermi level of the interface states under light, and let the interface barrier grow with it as φ_B + (1 − 1/n)W, with n ≥ 1. Find W and the shift of the core line for W ≫ kT.

Predict: does n multiply the shift of the line?

Solution

Seen from the bulk Fermi level, the conduction band edge at the interface lies at

φ_B + (1 − 1/n)W − W = φ_B − W/n.

The bending has thus dropped by W/n. The arriving current is J₀ exp(W/nkT), and the emitted current is J₀ exp[−(1 − 1/n)W/kT]. Their difference must equal J_ph:

J₀ exp(W/nkT) [1 − exp(−W/kT)] = J_ph.

For W ≫ kT the square bracket tends to 1, which leaves

W = n kT ln(J_ph/J₀), eV_SPV = W/n = kT ln(J_ph/J₀).

The factor n multiplies the splitting of the Fermi levels and cancels from the band shift. A core line referred to the bulk Fermi level follows the band shift. For n = 1 the balance returns to that of Problem 4, and the remaining problems use n = 1.

PROBLEM 6. What is left of the barrier, and what does cooling do?

Find the residual barrier B = φ_B − eV_SPV, counted from the bulk Fermi level, and the residual bending U = B − ζ. Then keep J_ph and φ_B fixed, take J_ph ≫ J₀, and lower the temperature.

Predict: does a sample with a larger φ_B keep more bending under strong light?

Solution

The definition of J₀ can be read as φ_B = kT ln(A*T²/J₀). Subtracting eV_SPV = kT ln[(J₀ + J_ph)/J₀] gives

B = kT ln[A*T²/(J₀ + J_ph)].

Next subtract ζ = kT ln(N_C/N_D). Because A*T² N_D/N_C = J_F,

U = kT ln[J_F/(J₀ + J_ph)].

The bands still bend upward as long as J₀ + J_ph < J_F. For J_ph ≫ J₀ the two results reduce to

B ≈ kT ln(A*T²/J_ph), U ≈ kT ln(J_F/J_ph).

Neither contains φ_B. A larger dark barrier gives a larger photovoltage and the same final bending.

For the temperature slope, use J_F ∝ √T:

dB/dT = k [ln(A*T²/J_ph) + 2],
dU/dT = k [ln(J_F/J_ph) + 1/2].

While U is positive, both slopes are positive, so cooling lowers B and U together and the bands flatten. The fall is close to linear in T when the logarithms are large compared with the added 2 and 1/2.

Predict: what does the dark bending do meanwhile?

From U₀ = φ_B − kT ln(N_C/N_D) and N_C ∝ T^(3/2),

dU₀/dT = −k [ln(N_C/N_D) + 3/2].

This is negative for N_C > N_D, so the dark bending grows on cooling. The photovoltage is the gap between a rising U₀ and a falling U, and it widens.

PROBLEM 7. Oxidised n-Si(100) under the pump

A continuous pump of wavelength 800 nm and intensity 10 mW/cm² falls on oxidised n-Si(100). The assumed model parameters are:

• N_D = 10¹⁵ cm⁻³, φ_B = 0.7 eV and m = 1 free-electron mass;
• a yield η = 0.5 of captured holes per incident pump photon;
• a hole current density J_pr = 0.001 mA/cm² caused by the probing beam.

The parameters are held fixed with temperature. Find V_SPV and U at 300, 200 and 100 K.

Predict: by roughly what factor does U shrink between the first and the last temperature?

Solution

The pump photon energy is hc/λ = 1.55 eV. It exceeds the silicon band gap of 1.12 eV (300 K; listed by Dahvyd Wing 2021), so at that temperature a photon can supply the energy of an electron–hole pair.

Dividing the intensity by the photon energy gives the photon flux, and the pump's hole current density is

J_pu = e η I λ/(hc) = 3.23 mA/cm².

Holes from both beams reach the same interface, so J_ph = J_pu + J_pr = 3.23 mA/cm². The chosen mass gives A* = 120 A/(cm² K²). The formulas of Problems 3, 4 and 6 then yield:

At 300 K
J₀ = 1.88 × 10⁻⁵ A/cm²
U₀ = 0.438 eV
V_SPV = 0.133 V
U = 0.305 eV

At 200 K
J₀ = 1.10 × 10⁻¹¹ A/cm²
U₀ = 0.536 eV
V_SPV = 0.336 V
U = 0.200 eV

At 100 K
J₀ = 6.33 × 10⁻³⁰ A/cm²
U₀ = 0.627 eV
V_SPV = 0.530 V
U = 0.0970 eV

The residual bending shrinks by a factor of 3.14, while the temperature shrinks by a factor of 3. The ratio U/kT moves from 11.8 to 11.3, which is the slow drift of the logarithm. In the same interval the dark bending rises, as Problem 6 requires.

The strong-light regime has an upper edge in temperature. Setting J₀ = J_ph gives A*T² exp(−φ_B/kT) = J_ph, whose root is T = 364 K. J₀ increases with T, so all three temperatures lie on the side where J_ph exceeds J₀.

Problem 5 can be checked here too. With an assumed n = 1.3, the splitting W at 100 K is 0.689 eV, which is larger than the whole dark bending. Read as a band shift, it would reverse the bending. The shift of the bands is W/n = 0.530 eV, which leaves them bent upward.

PROBLEM 8. Is the pump-off spectrum a dark spectrum?

The line position is recorded with the pump on and with the pump off, while the probing beam stays on. Find the difference D of the two binding energies, and compare it with eV_SPV at the three temperatures.

Predict: V_SPV grows on cooling. Does D grow as well?

Solution

With the pump off, the probe still supplies J_pr. The bending is then kT ln[J_F/(J₀ + J_pr)], and with both beams it is kT ln[J_F/(J₀ + J_pr + J_pu)]. Their difference is

D = kT ln[1 + J_pu/(J₀ + J_pr)].

The part that the comparison misses is the photovoltage of the probe itself:

eV_pr = eV_SPV − D = kT ln(1 + J_pr/J₀).

The model values are:

At 300 K: D = 132 meV, eV_pr = 1.34 meV
At 200 K: D = 139 meV, eV_pr = 197 meV
At 100 K: D = 69.6 meV, eV_pr = 460 meV

At 300 K the probe current is smaller than J₀, and the pump-off line lies close to its dark position. At the two lower temperatures J₀ is far below J_pr, and the difference becomes

D ≈ kT ln(1 + J_pu/J_pr).

This is proportional to T and free of φ_B. Between 200 and 100 K it halves, although the full photovoltage grows. In the model at 100 K the probing beam alone gives eV_pr = 460 meV out of eV_SPV = 530 meV, so a small pump-induced shift does not prove a small photovoltage.

The binding energy of the dark surface follows by subtracting the probe's part from the pump-off value. If E_off is the binding energy measured with the pump off, then

E_B(dark) = E_off − kT ln(1 + J_pr/J₀).

The sign comes from Problem 1: light raises the binding energy, so removing the effect of the probe lowers it. With the pump on, the corresponding correction is

E_B(dark) = E_on − kT ln[1 + (J_pu + J_pr)/J₀].

Both expressions lead to the same dark value, since E_on − E_off = D.